# Width of the oxygen chemical potential window of alumina: a numerical check

```python
"""Oxygen chemical potential window of Al2O3.

Result under test: the oxide is stable between Al metal and O2 gas for
    dG_f/3 <= dmu_O <= 0,   width W = -dG_f/3,
and W is about 5.8 eV when dG_f is replaced by dH_f = -1676 kJ/mol.
dmu_O : chemical potential per O atom, from half an O2 molecule (T, 1 bar)
dG_f, dH_f : Gibbs energy and enthalpy of formation per Al2O3 unit
Energies are in eV per particle unless a name says otherwise.
The thermal part uses an ideal O2 gas and Debye solids (rough inputs).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import linprog, brentq

EV = const.e
KB = const.k / EV
KJMOL = 1000.0 / (const.N_A * EV)      # eV per particle in 1 kJ/mol
BAR = 1.0e5
TORR = const.torr

# Given enthalpy and rough example parameters
enthalpy_kjmol = -1676.0
T_ROOM = 298.15
T_FILM = 500.0
P_FILM = 1.0 * TORR
THETA_AL = 400.0
THETA_OXIDE = 1000.0
BOND_O2 = 1.21e-10
WAVENUMBER_O2 = 1580.0
amorphous_excess_kjmol = 30.0

dH = enthalpy_kjmol * KJMOL
width = -dH / 3.0


# ---- Window from the minimum energy of a closed mixture ----
def mixture_energy(n_al, n_o, extra_phases=()):
    """Lowest energy of n_al Al and n_o O atoms shared among phases."""
    phases = [(1, 0, 0.0), (0, 1, 0.0), (2, 3, dH)] + list(extra_phases)
    table = np.array(phases, dtype=float)
    result = linprog(table[:, 2], A_eq=table[:, :2].T,
                     b_eq=[n_al, n_o], method="highs")
    assert result.success
    return result.fun


def oxygen_edges(extra_phases=()):
    """Left and right slopes of the energy in the number of O atoms."""
    step = 0.1
    centre = mixture_energy(2, 3, extra_phases)
    left = (centre - mixture_energy(2, 3 - step, extra_phases)) / step
    right = (mixture_energy(2, 3 + step, extra_phases) - centre) / step
    return left, right


metal_edge, gas_edge = oxygen_edges()
assert abs(metal_edge - dH / 3) < 1e-6
assert abs(gas_edge) < 1e-6
assert abs((gas_edge - metal_edge) - width) < 1e-6
assert abs(width - 5.8) < 0.05

al_step = 0.1
al_low = (mixture_energy(2, 3) - mixture_energy(2 - al_step, 3)) / al_step
al_high = (mixture_energy(2 + al_step, 3) - mixture_energy(2, 3)) / al_step
al_width = al_high - al_low
assert abs(al_width + dH / 2) < 1e-6

# A hypothetical AlO phase matters only below the metal-oxide tie line
alo_stable, alo_unstable = -6.2, -5.5
low_stable, high_stable = oxygen_edges([(1, 1, alo_stable)])
low_unstable, high_unstable = oxygen_edges([(1, 1, alo_unstable)])
width_with_alo = high_stable - low_stable
assert abs(width_with_alo - (2 * alo_stable - dH)) < 1e-6
assert width_with_alo < width - 0.1
assert abs((high_unstable - low_unstable) - width) < 1e-6


# ---- Thermal functions ----
# Solids are counted from their ground level. O2 is counted from J = 0,
# which is not an allowed level and lies about 0.4 meV below the lowest one.
mass_o = 15.999 * const.atomic_mass
rot_constant = const.hbar**2 / (mass_o * BOND_O2**2) / EV
vib_quantum = const.h * const.c * WAVENUMBER_O2 * 100 / EV


def o2_gibbs(T, pressure=BAR):
    thermal = KB * T
    per_volume = (2 * np.pi * 2 * mass_o * const.k * T / const.h**2)**1.5
    translation = per_volume * const.k * T / pressure
    rotation = thermal / (2 * rot_constant)
    vibration = 1 / (-np.expm1(-vib_quantum / thermal))
    return -thermal * np.log(3 * translation * rotation * vibration)


def o2_enthalpy(T):
    return 3.5 * KB * T + vib_quantum / np.expm1(vib_quantum / (KB * T))


def debye_function(x):
    return 3 / x**3 * quad(lambda t: t**3 / np.expm1(t), 0, x)[0]


def solid_gibbs(T, theta, atoms):
    x = theta / T
    return atoms * KB * T * (3 * np.log(-np.expm1(-x)) - debye_function(x))


def solid_enthalpy(T, theta, atoms):
    return 3 * atoms * KB * T * debye_function(theta / T)


def thermal_enthalpy_change(T, theta_oxide=THETA_OXIDE):
    return (solid_enthalpy(T, theta_oxide, 5)
            - 2 * solid_enthalpy(T, THETA_AL, 1) - 1.5 * o2_enthalpy(T))


def enthalpy_zero(theta_oxide=THETA_OXIDE):
    return dH - thermal_enthalpy_change(T_ROOM, theta_oxide)


def solids_part(T, theta_oxide=THETA_OXIDE):
    return (enthalpy_zero(theta_oxide) + solid_gibbs(T, theta_oxide, 5)
            - 2 * solid_gibbs(T, THETA_AL, 1))


def formation_gibbs(T, theta_oxide=THETA_OXIDE):
    return solids_part(T, theta_oxide) - 1.5 * o2_gibbs(T)


def formation_enthalpy(T):
    return enthalpy_zero() + thermal_enthalpy_change(T)


# Rotational factor against the explicit sum over allowed odd levels
J = np.arange(1, 301, 2)
for T in (T_ROOM, T_FILM):
    level_sum = np.sum((2*J + 1) * np.exp(-rot_constant*J*(J + 1)/(KB*T)))
    assert abs(level_sum / (KB * T / (2 * rot_constant)) - 1) < 0.005

# Debye free energy against a direct integral over the mode spectrum
for theta in (THETA_AL, THETA_OXIDE):
    direct = quad(lambda w: 9 * w**2 / theta**3 * KB * T_FILM
                  * np.log(-np.expm1(-w / T_FILM)), 0, theta)[0]
    assert abs(direct - solid_gibbs(T_FILM, theta, 1)) < 1e-7

# Gibbs-Helmholtz relation links Gibbs energy and enthalpy
h = 0.5
for T in (T_ROOM, T_FILM):
    slope = (formation_gibbs(T + h) / (T + h)
             - formation_gibbs(T - h) / (T - h)) / (2 * h)
    assert abs(-T**2 * slope - formation_enthalpy(T)) < 1e-4

# Entropy from the temperature derivative of the Gibbs energy
dS_room = -(formation_gibbs(T_ROOM + h) - formation_gibbs(T_ROOM - h))/(2*h)
s_gas = -(o2_gibbs(T_ROOM + h) - o2_gibbs(T_ROOM - h)) / (2 * h)
assert abs(formation_gibbs(T_ROOM) - (dH - T_ROOM * dS_room)) < 1e-4
gas_share = -1.5 * s_gas / dS_room
assert dS_room < 0 and 0.9 < gas_share < 1.1

width_room = -formation_gibbs(T_ROOM) / 3
width_film = -formation_gibbs(T_FILM) / 3
width_fixed = -solids_part(T_FILM) / 3
assert width_film < width_room < width
assert abs(width_fixed - width) < 0.1

# Oxygen partial pressure at which metal and oxide coexist
def coexistence(log_p, T):
    return solids_part(T) - 1.5 * o2_gibbs(T, BAR * np.exp(log_p))


log_p_root = brentq(coexistence, -600, 0, args=(T_FILM,))
log_p_formula = 2 * formation_gibbs(T_FILM) / (3 * KB * T_FILM)
assert abs(log_p_root - log_p_formula) < 1e-6
log10_p = log_p_root / np.log(10)
log10_p_no_entropy = 2 * dH / (3 * KB * T_FILM) / np.log(10)

pressure_shift = (o2_gibbs(T_FILM, P_FILM) - o2_gibbs(T_FILM)) / 2
assert abs(pressure_shift - KB*T_FILM*np.log(P_FILM/BAR)/2) < 1e-9
gas_level_film = o2_gibbs(T_FILM, P_FILM) / 2
assert -width_fixed < gas_level_film < 0
debye_effect = -formation_gibbs(T_FILM, 0.9*THETA_OXIDE)/3 - width_film
amorphous_effect = -amorphous_excess_kjmol * KJMOL / 3
assert abs(debye_effect) < 0.1

S_UNIT = EV * const.N_A
print("INPUTS (all but the enthalpy are rough or assumed)")
print(f"formation enthalpy of Al2O3: {enthalpy_kjmol:.0f} kJ/mol")
print(f"film temperature: {T_FILM:.0f} K")
print(f"O2 pressure: {P_FILM/TORR:.1f} Torr")
print(f"Debye temperature, Al: {THETA_AL:.0f} K")
print(f"Debye temperature, Al2O3: {THETA_OXIDE:.0f} K")
print(f"O2 bond length: {BOND_O2*1e9:.3f} nm")
print(f"O2 vibration: {WAVENUMBER_O2:.0f} cm^-1")
print(f"assumed amorphous excess: {amorphous_excess_kjmol:.0f} kJ/mol")
print("WINDOW WITHOUT FORMATION ENTROPY")
print(f"1 eV per particle: {1/KJMOL:.3f} kJ/mol")
print(f"enthalpy per Al2O3 unit: {dH:.3f} eV")
print(f"enthalpy per mole of O atoms: {enthalpy_kjmol/3:.1f} kJ/mol")
print(f"metal edge from energy slope: {metal_edge:.3f} eV")
print(f"gas edge from energy slope: {abs(gas_edge):.3f} eV")
print(f"oxygen window width: {width:.3f} eV")
print(f"aluminium window width: {al_width:.3f} eV")
print(f"wrong divisor, per formula unit: {-dH:.2f} eV")
print(f"wrong divisor, per O2 molecule: {-dH/1.5:.2f} eV")
print("HYPOTHETICAL AlO PHASE")
print(f"tie-line energy per AlO: {dH/3:.3f} eV")
print(f"AlO at {alo_stable:.1f} eV: window {width_with_alo:.3f} eV")
print(f"AlO at {alo_unstable:.1f} eV: window "
      f"{high_unstable-low_unstable:.3f} eV")
print("NEGLECTED EFFECTS")
print(f"O2 entropy, 298.15 K, 1 bar: {s_gas*S_UNIT:.1f} J/(mol K)")
print(f"formation entropy, 298.15 K: {dS_room*S_UNIT:.1f} J/(mol K)")
print(f"gas share of formation entropy: {100*gas_share:.1f} %")
print(f"formation Gibbs energy, 298.15 K: "
      f"{formation_gibbs(T_ROOM)/KJMOL:.0f} kJ/mol")
print(f"window with entropy, 298.15 K: {width_room:.2f} eV")
print(f"window with entropy, 500 K: {width_film:.2f} eV")
print(f"narrowing at 500 K: {width-width_film:.2f} eV")
print(f"500 K window, O2 energy at 0 K as top: {width_fixed:.2f} eV")
print(f"O2 gas level below that top, 500 K, 1 Torr: "
      f"{gas_level_film:.2f} eV")
print(f"shift of gas edge from 1 bar to 1 Torr: {pressure_shift:.3f} eV")
print(f"metal edge to gas level at 500 K, 1 Torr: "
      f"{width_film+pressure_shift:.2f} eV")
print(f"log10(p/bar) at metal edge, 500 K: {log10_p:.0f}")
print(f"same without entropy: {log10_p_no_entropy:.0f}")
print(f"window change, oxide Debye temp. -10 %: {debye_effect:.3f} eV")
print(f"window change, amorphous film: {amorphous_effect:.2f} eV")
print("all tests passed")
```

Printed output:

```
INPUTS (all but the enthalpy are rough or assumed)
formation enthalpy of Al2O3: -1676 kJ/mol
film temperature: 500 K
O2 pressure: 1.0 Torr
Debye temperature, Al: 400 K
Debye temperature, Al2O3: 1000 K
O2 bond length: 0.121 nm
O2 vibration: 1580 cm^-1
assumed amorphous excess: 30 kJ/mol
WINDOW WITHOUT FORMATION ENTROPY
1 eV per particle: 96.485 kJ/mol
enthalpy per Al2O3 unit: -17.371 eV
enthalpy per mole of O atoms: -558.7 kJ/mol
metal edge from energy slope: -5.790 eV
gas edge from energy slope: 0.000 eV
oxygen window width: 5.790 eV
aluminium window width: 8.685 eV
wrong divisor, per formula unit: 17.37 eV
wrong divisor, per O2 molecule: 11.58 eV
HYPOTHETICAL AlO PHASE
tie-line energy per AlO: -5.790 eV
AlO at -6.2 eV: window 4.971 eV
AlO at -5.5 eV: window 5.790 eV
NEGLECTED EFFECTS
O2 entropy, 298.15 K, 1 bar: 205.1 J/(mol K)
formation entropy, 298.15 K: -317.0 J/(mol K)
gas share of formation entropy: 97.1 %
formation Gibbs energy, 298.15 K: -1581 kJ/mol
window with entropy, 298.15 K: 5.46 eV
window with entropy, 500 K: 5.24 eV
narrowing at 500 K: 0.55 eV
500 K window, O2 energy at 0 K as top: 5.74 eV
O2 gas level below that top, 500 K, 1 Torr: -0.64 eV
shift of gas edge from 1 bar to 1 Torr: -0.143 eV
metal edge to gas level at 500 K, 1 Torr: 5.10 eV
log10(p/bar) at metal edge, 500 K: -106
same without entropy: -117
window change, oxide Debye temp. -10 %: 0.015 eV
window change, amorphous film: -0.10 eV
all tests passed
```
